**Nickel supply and the reduced scaling rate of Ni-Pt**

The program solves for $\alpha=k_{alloy}/k_0$, the ratio of parabolic NiO growth constants on the alloy and on pure nickel. Here $N_0$ is the bulk nickel fraction, $D$ the alloy interdiffusion coefficient, and $R$ the NiO dissociation pressure divided by the outer oxygen pressure. It asserts that the formula agrees within a relative $10^{-4}$ with numerical integration in a platinum-counting coordinate at seven compositions. A separate time-dependent calculation from a thin initial scale is required to agree within 1.5% at 25 and 100 h. Further assertions cover the oxide transport law, both upper bounds, the supply limit, the dilute expansion and unequal atomic volumes. For the rough Ni-50 at.% Pt parameters at 1273 K, the output gives $\alpha=0.091$ and a 12.8 µm scale after 100 h. An assumed tenfold variation of $D$ between platinum and nickel changes this rate by about a factor of two, in either direction.

## Numerical verification

```python
"""Reduced scaling rate alpha = k_alloy/k_pure of Ni-Pt under a NiO scale.

Result under test: alpha is the root of
    F(g0*sqrt(alpha)) = (N0 - Ni)/(1 - Ni),  F(g) = sqrt(pi) g exp(g^2) erfc(g),
    Ni = sqrt(R) * (1 - alpha*(1-q))**(-n/2),  q = R**(1/n),
    g0 = (V_metal/V_oxide)*sqrt(k_pure/(2 D)).
N0, Ni: nickel mole fraction in the bulk and at the metal/oxide interface.
R: dissociation pressure of NiO over outer oxygen pressure.
n: defect exponent (nickel diffusivity in NiO varies as p**(1/n)).
k: scale constant in thickness^2 = 2 k t.  D: alloy interdiffusion coefficient.
Internal units: micrometre and hour; molar volumes in cm3/mol.
The independent road uses a coordinate that counts platinum atoms, in which
the interface does not move, and integrates the diffusion equation numerically.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfcx, erfc, erfcinv

CM2S = 1e8 * 3600.0          # cm2/s to um2/h
V_OX, V_NI, V_PT = 11.2, 6.6, 9.1
V_MEAN = 0.5 * (V_NI + V_PT)
K_PURE_CM, D_CM = 2.5e-11, 3.0e-12
K_PURE, D_ALLOY = K_PURE_CM * CM2S, D_CM * CM2S
P_EQ, P_EXT = 4e-8, 760.0    # Torr
RATIO = P_EQ / P_EXT
TEMP, N_BULK, HOURS = 1273.0, 0.5, 100.0


def supply_function(g):
    return np.sqrt(np.pi) * g * erfcx(g)


def scale_factor(activity, ratio, n):
    q = ratio ** (1 / n)
    return (1 - q * activity ** (-2 / n)) / (1 - q)


def interface_fraction(alpha, ratio, n, w=0.0):
    """Nickel fraction giving this alpha; ln activity = ln N + w(1-N)^2."""
    q = ratio ** (1 / n)
    ln_a = 0.5 * np.log(ratio) - 0.5 * n * np.log(1 - alpha * (1 - q))
    if w == 0.0:
        return np.exp(ln_a)
    return np.exp(brentq(
        lambda s: s + w * (1 - np.exp(s)) ** 2 - ln_a, -40.0, 0.0))


def volume_fraction(x, v_ni, v_pt):
    return x * v_ni / (x * v_ni + (1 - x) * v_pt)


def formula_alpha(n0, k0=K_PURE, d=D_ALLOY, ratio=RATIO, n=6,
                  v_ni=V_MEAN, v_pt=V_MEAN):
    g0 = v_ni / V_OX * np.sqrt(k0 / (2 * d))
    f0 = volume_fraction(n0, v_ni, v_pt)

    def mismatch(alpha):
        fi = volume_fraction(interface_fraction(alpha, ratio, n), v_ni, v_pt)
        return supply_function(g0 * np.sqrt(alpha)) - (f0 - fi) / (1 - fi)
    return brentq(mismatch, 1e-12, scale_factor(n0, ratio, n), xtol=1e-14)


def limit_gamma(n0, ratio):
    floor = np.sqrt(ratio)
    target = (n0 - floor) / (1 - floor)
    return brentq(lambda g: supply_function(g) - target, 0.0, 50.0, xtol=1e-14)


def limit_alpha(n0, k0=K_PURE, d=D_ALLOY, ratio=RATIO):
    g0 = V_MEAN / V_OX * np.sqrt(k0 / (2 * d))
    return (limit_gamma(n0, ratio) / g0) ** 2


def numerical_alpha(n0, k0=K_PURE, d=D_ALLOY, ratio=RATIO, n=6,
                    v_ni=V_MEAN, v_pt=V_MEAN, w=0.0, slope=0.0):
    """Integrate outward from the interface; D = d*10**(slope*(N-0.5))."""
    v = v_ni / v_pt

    def far_fraction(alpha):
        start = interface_fraction(alpha, ratio, n, w)
        flux = v_pt / V_OX * np.sqrt(2 * alpha * k0) / 2

        def rhs(eta, y):
            x, j = y
            local_d = d * 10 ** (slope * (x - 0.5))
            dx = j * (1 - x + v * x) ** 2 / local_d
            return [dx, -0.5 * eta * dx / max((1 - x) ** 2, 1e-12)]
        end = 12 * np.sqrt(d * 10 ** (0.5 * abs(slope)))
        sol = solve_ivp(rhs, (0, end), [start, flux], method="LSODA",
                        rtol=1e-8, atol=1e-11)
        assert sol.success
        return sol.y[0, -1]
    activity = n0 * np.exp(w * (1 - n0) ** 2)
    top = scale_factor(activity, ratio, n)
    return brentq(lambda a: far_fraction(a) - n0, 1e-8, top,
                  xtol=1e-10, rtol=1e-8)


def time_dependent_run(n0, times, xi_start=0.05):
    """Finite volumes in the platinum-counting coordinate, coupled to scale."""
    gaps = 0.01 * 1.03 ** np.arange(200)
    cells = np.empty(201)
    cells[0], cells[-1] = gaps[0] / 2, gaps[-1] / 2
    cells[1:-1] = 0.5 * (gaps[1:] + gaps[:-1])

    def rhs(t, y):
        r, xi = y[:-1], y[-1]          # r = nickel atoms per platinum atom
        x = r / (1 + r)
        growth = K_PURE * scale_factor(max(x[0], 1e-9), RATIO, 6) / xi
        inflow = D_ALLOY * np.diff(x) / gaps
        change = np.zeros_like(r)
        change[:-1] += inflow
        change[1:] -= inflow
        change[0] -= growth * V_MEAN / V_OX
        return np.append(change / cells, growth)
    y0 = np.append(np.full(201, n0 / (1 - n0)), xi_start)
    sol = solve_ivp(rhs, (0, times[-1]), y0, method="BDF", t_eval=times,
                    rtol=1e-6, atol=1e-9)
    assert sol.success
    return sol.y[-1] - xi_start


# Oxide transport law: integrate the diffusivity over ln(pressure).
for n_test, x_test in ((6, 0.3), (4, 0.05)):
    def nickel_mobility(s):
        return np.exp(s / n_test)      # s = ln(p/p_ext)
    s_eq = np.log(RATIO)
    alloy = quad(nickel_mobility, s_eq - 2 * np.log(x_test), 0)[0]
    pure = quad(nickel_mobility, s_eq, 0)[0]
    assert abs(alloy / pure - scale_factor(x_test, RATIO, n_test)) < 1e-8

# Composition table: formula against direct integration, and both bounds.
table = []
for x0 in (0.1, 0.3, 0.5, 0.7, 0.8, 0.9, 0.95):
    a_formula, a_number = formula_alpha(x0), numerical_alpha(x0)
    assert abs(a_formula / a_number - 1) < 1e-4, (x0, a_formula, a_number)
    a_lim, a_th = limit_alpha(x0), scale_factor(x0, RATIO, 6)
    assert a_formula < a_lim and a_formula < a_th
    table.append((x0, a_formula, a_lim, a_th,
                  interface_fraction(a_formula, RATIO, 6)))

# Larger pressure ratio R and another defect exponent.
hard = dict(ratio=1e-3, n=4)
assert abs(formula_alpha(0.6, **hard) / numerical_alpha(0.6, **hard) - 1) < 1e-4

# Supply limit with a sizeable residual nickel fraction at the interface.
slow = dict(d=D_ALLOY / 100, ratio=1e-2)
assert abs(numerical_alpha(0.5, **slow) / limit_alpha(0.5, **slow) - 1) < 3e-3

# Dilute expansion; the omitted relative term is of order N0 squared.
x_dil = 0.02
dilute = (2 * D_ALLOY * x_dil ** 2 / (np.pi * K_PURE) * (V_OX / V_MEAN) ** 2
          * (1 + 4 * x_dil / np.pi))
assert abs(limit_alpha(x_dil, ratio=1e-16) / dilute - 1) < 2e-3

# Main example and parabolic growth from a thin initial scale.
alpha = formula_alpha(N_BULK)
times = np.array([25.0, HOURS])
grown = time_dependent_run(N_BULK, times)
alpha_time = grown ** 2 / (2 * K_PURE * times)
assert np.all(np.abs(alpha_time / alpha - 1) < 0.015), alpha_time

# Outer pressure and oxide transport hardly matter in the main example.
p_low = 7.6
ratio_low = P_EQ / p_low
k_low = (K_PURE * (p_low / P_EXT) ** (1 / 6)
         * (1 - ratio_low ** (1 / 6)) / (1 - RATIO ** (1 / 6)))
alloy_low = k_low * numerical_alpha(N_BULK, k0=k_low, ratio=ratio_low)
alloy_ref = K_PURE * numerical_alpha(N_BULK)
assert abs(alloy_low / alloy_ref - 1) < 2e-3 and k_low / K_PURE < 0.6
alloy_fast = 2 * K_PURE * numerical_alpha(N_BULK, k0=2 * K_PURE)
assert abs(alloy_fast / alloy_ref - 1) < 1e-3

# Unequal volumes: volume-fraction formula against direct integration.
vols = dict(v_ni=V_NI, v_pt=V_PT)
alpha_vol = numerical_alpha(N_BULK, **vols)
assert abs(formula_alpha(N_BULK, **vols) / alpha_vol - 1) < 1e-4

# Sizes of other neglected effects.
OMEGA = -0.20                # eV, regular-solution interaction
w_reg = OMEGA * constants.e / (constants.k * TEMP)
GB_WIDTH, GRAIN, GB_RATIO = 0.5e-3, 500.0, 1e5   # um, um, D_gb/D
gb_extra = 2 * GB_WIDTH / GRAIN * GB_RATIO
effects = [
    ("D rises tenfold from Pt to Ni", numerical_alpha(N_BULK, slope=1.0)),
    ("D falls tenfold from Pt to Ni", numerical_alpha(N_BULK, slope=-1.0)),
    ("unequal atomic volumes", alpha_vol),
    ("regular-solution activity, D held fixed", numerical_alpha(N_BULK, w=w_reg)),
    ("defect exponent n=4", numerical_alpha(N_BULK, n=4)),
    ("grain boundaries, if gradients equal those in grains",
     numerical_alpha(N_BULK, d=D_ALLOY * (1 + gb_extra)))]

g0 = V_MEAN / V_OX * np.sqrt(K_PURE / (2 * D_ALLOY))
gamma = g0 * np.sqrt(alpha)
xi = np.sqrt(2 * alpha * K_PURE * HOURS)
length = 2 * np.sqrt(D_ALLOY * HOURS)
depth = length * (erfcinv(0.01 * erfc(gamma)) - gamma)
floor = np.sqrt(RATIO)
cross = floor + (1 - floor) * supply_function(g0)

print(f"temperature = {TEMP:.0f} K; bulk Ni fraction = {N_BULK}")
print(f"k_pure = {K_PURE_CM:.2e} cm2/s; D = {D_CM:.2e} cm2/s")
print(f"p_eq = {P_EQ:.1e} Torr; p_ext = {P_EXT:.0f} Torr; R = {RATIO:.3e}")
print(f"molar volumes: metal {V_MEAN:.2f}, NiO {V_OX:.1f} cm3/mol")
print(f"q (n=6) = {RATIO**(1/6):.5f}; sqrt(R) = {floor:.3e}")
print(f"gamma0 = {g0:.4f}; gamma = {gamma:.4f}; F(gamma) = "
      f"{supply_function(gamma):.5f}")
print(f"gamma_limit = {limit_gamma(N_BULK, RATIO):.4f}")
print(f"alpha = {alpha:.5f}; supply-limit alpha = {limit_alpha(N_BULK):.5f}")
print(f"1 - alpha/limit = {1 - alpha / limit_alpha(N_BULK):.2e}")
print(f"interface Ni fraction = {interface_fraction(alpha, RATIO, 6):.3e}")
print(f"k_alloy = {alpha * K_PURE_CM:.3e} cm2/s")
dil_half = (2 * D_ALLOY * N_BULK**2 / (np.pi * K_PURE) * (V_OX / V_MEAN)**2)
print(f"dilute formula at N0=0.5: leading {dil_half:.4f}, "
      f"corrected {dil_half * (1 + 4 * N_BULK / np.pi):.4f}")
print(f"crossover Ni fraction (gamma_limit = gamma0) = {cross:.4f}")
print(f"after {HOURS:.0f} h: scale on alloy = {xi:.2f} um, on pure Ni = "
      f"{np.sqrt(2 * K_PURE * HOURS):.2f} um")
print(f"metal recession = {xi * V_MEAN / V_OX:.2f} um")
print(f"depth where Pt excess is 1% of interface value = {depth:.1f} um")
print(f"time-dependent run: alpha(25 h) = {alpha_time[0]:.5f}, "
      f"alpha(100 h) = {alpha_time[1]:.5f}")
print("N0    alpha    supply limit  no-depletion  interface Ni")
for row in table:
    print(f"{row[0]:.2f}  {row[1]:.5f}  {row[2]:.5f}       "
          f"{row[3]:.5f}       {row[4]:.3e}")
print(f"at {p_low} Torr: k_pure ratio = {k_low / K_PURE:.4f}, "
      f"k_alloy ratio = {alloy_low / alloy_ref:.5f}")
print(f"k_pure doubled: k_alloy ratio = {alloy_fast / alloy_ref:.6f}")
print(f"partial volumes: Ni {V_NI}, Pt {V_PT} cm3/mol")
print(f"interaction = {OMEGA:.2f} eV; divided by kT = {w_reg:.3f}")
print(f"grain size = {GRAIN:.0f} um; boundary width = {GB_WIDTH*1e3:.1f} nm; "
      f"D_gb/D = {GB_RATIO:.0e}")
print(f"boundary flux / lattice flux at equal gradients = {gb_extra:.3f}")
print("neglected effect: alpha, change from the model")
for name, value in effects:
    print(f"{name}: {value:.5f}, {100 * (value / alpha - 1):+.2f} %")
print("tests ok")
```

Output:

```
temperature = 1273 K; bulk Ni fraction = 0.5
k_pure = 2.50e-11 cm2/s; D = 3.00e-12 cm2/s
p_eq = 4.0e-08 Torr; p_ext = 760 Torr; R = 5.263e-11
molar volumes: metal 7.85, NiO 11.2 cm3/mol
q (n=6) = 0.01936; sqrt(R) = 7.255e-06
gamma0 = 1.4307; gamma = 0.4327; F(gamma) = 0.50000
gamma_limit = 0.4327
alpha = 0.09149; supply-limit alpha = 0.09149
1 - alpha/limit = 7.56e-06
interface Ni fraction = 9.618e-06
k_alloy = 2.287e-12 cm2/s
dilute formula at N0=0.5: leading 0.0389, corrected 0.0636
crossover Ni fraction (gamma_limit = gamma0) = 0.8452
after 100 h: scale on alloy = 12.83 um, on pure Ni = 42.43 um
metal recession = 8.99 um
depth where Pt excess is 1% of interface value = 31.9 um
time-dependent run: alpha(25 h) = 0.09150, alpha(100 h) = 0.09150
N0    alpha    supply limit  no-depletion  interface Ni
0.10  0.00178  0.00178       0.97721       7.293e-06
0.30  0.02188  0.02188       0.99025       7.743e-06
0.50  0.09149  0.09149       0.99487       9.618e-06
0.70  0.32644  0.32645       0.99751       2.308e-05
0.80  0.67455  0.67474       0.99848       1.870e-04
0.90  0.99193  1.82074       0.99929       3.576e-01
0.95  0.99727  4.21497       0.99966       6.776e-01
at 7.6 Torr: k_pure ratio = 0.4536, k_alloy ratio = 0.99959
k_pure doubled: k_alloy ratio = 1.000004
partial volumes: Ni 6.6, Pt 9.1 cm3/mol
interaction = -0.20 eV; divided by kT = -1.823
grain size = 500 um; boundary width = 0.5 nm; D_gb/D = 1e+05
boundary flux / lattice flux at equal gradients = 0.200
neglected effect: alpha, change from the model
D rises tenfold from Pt to Ni: 0.04775, -47.81 %
D falls tenfold from Pt to Ni: 0.18929, +106.90 %
unequal atomic volumes: 0.07656, -16.31 %
regular-solution activity, D held fixed: 0.09148, -0.02 %
defect exponent n=4: 0.09149, +0.00 %
grain boundaries, if gradients equal those in grains: 0.10979, +20.00 %
tests ok
```
